**Direct-gap threshold of biaxially stretched (001) germanium**

The program evaluates the threshold $e^*=\Delta_0/[2(1-R)D]$, where $\Delta_0$ is the unstrained $\Gamma$–$L$ offset, $R=C_{12}/C_{11}$, and $D=a_L-a_\Gamma$ is the difference of the volume deformation potentials. It asserts that this formula agrees with a numerical band crossing found using the full cubic stiffness tensor. It also asserts the valence-level formula against matrix diagonalization, the sensitivities against finite differences, and the confinement formula against a discretized Hamiltonian. For the rough typical inputs, the threshold is 1.66 percent and the direct gap there is 0.485 eV. The assumed ranges of the two conduction-band potentials give thresholds from 1.36 to 2.14 percent. The $\Delta$ valleys stay above $\Gamma$ at threshold at every tested corner of the parameter ranges, with their own parameters held fixed. The output also shows that, with the unstrained masses held fixed, $\Gamma$ holds about 2 percent of the electrons at threshold at 300 K, and that hard-wall confinement removes the direct gap at the equilibrium critical thickness.

## Check in Python

```python
"""Direct-gap threshold of a (001) germanium layer under biaxial tension.
Result under test: e* = offset / [2 (1 - C12/C11) (a_L - a_G)].
e: in-plane strain; offset: unstrained E_Gamma - E_L (eV);
a_G, a_L, a_D: volume potentials of Gamma, L, Delta edges (eV);
xu_L, xu_D: uniaxial potentials (eV); c11, c12, c44: stiffness (GPa).
Energies are measured from the unstrained valence top.
Material inputs are rough typical values, not computed ones.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
KT = sc.k * 300.0 / sc.e
I3 = np.eye(3)
Z = np.array([0.0, 0.0, 1.0])
N111 = np.ones(3) / np.sqrt(3)
L_DIRS = np.array([[1, 1, 1], [-1, 1, 1], [1, -1, 1],
                   [1, 1, -1]]) / np.sqrt(3)
BASE = dict(E_L=0.66, offset=0.14, E_D=0.85, a_G=-8.2, a_L=-1.5,
            a_D=2.5, xu_L=16.0, xu_D=9.5, c11=129.0, c12=48.0, c44=67.0)
A_V, B_V, SO = 1.2, -2.9, 0.29


def stiffness(p):
    c = p["c12"] * np.einsum("ij,kl->ijkl", I3, I3)
    c += p["c44"] * (np.einsum("ik,jl->ijkl", I3, I3)
                     + np.einsum("il,jk->ijkl", I3, I3))
    for i in range(3):
        c[i, i, i, i] += p["c11"] - p["c12"] - 2 * p["c44"]
    return c


def layer_strain(e, p, n=Z):
    """Fixed in-plane strain e, with zero traction on the surface."""
    c = stiffness(p)
    plane = e * (I3 - np.outer(n, n))
    traction = np.einsum("ijkl,kl,j->i", c, plane, n)
    acoustic = np.einsum("ijkl,j,k->il", c, n, n)
    v = np.linalg.solve(acoustic, -traction)
    return plane + 0.5 * (np.outer(n, v) + np.outer(v, n))


def edges(s, p):
    tr = np.trace(s)
    gamma = p["E_L"] + p["offset"] + p["a_G"] * tr
    xd = p["a_L"] - p["xu_L"] / 3
    proj = np.einsum("ai,ij,aj->a", L_DIRS, s, L_DIRS)
    ell = p["E_L"] + xd * tr + p["xu_L"] * proj
    delta = p["E_D"] + p["a_D"] * tr + p["xu_D"] * (np.diag(s) - tr / 3)
    return gamma, ell, delta


def root_threshold(p):
    def difference(e):
        gamma, ell, _ = edges(layer_strain(e, p), p)
        return ell.min() - gamma
    return brentq(difference, 0.0, 0.08, xtol=1e-14)


def formula(offset, d, ratio):
    return offset / (2 * (1 - ratio) * d)


# Threshold, elastic response and valley symmetry
D = BASE["a_L"] - BASE["a_G"]
R = BASE["c12"] / BASE["c11"]
e0 = formula(BASE["offset"], D, R)
assert abs(root_threshold(BASE) - e0) < 1e-10
s0 = layer_strain(e0, BASE)
assert abs(s0[2, 2] + 2 * R * e0) < 1e-12
stress = np.einsum("ijkl,kl->ij", stiffness(BASE), s0)
c11, c12 = BASE["c11"], BASE["c12"]
assert abs(stress[0, 0] - (c11 + c12 - 2 * c12**2 / c11) * e0) < 1e-10
gamma0, ell0, delta0 = edges(s0, BASE)
assert np.ptp(ell0) < 1e-12
g111, l111, _ = edges(layer_strain(e0, BASE, N111), BASE)
assert np.ptp(l111) > 0.1 and g111 > l111.min()
delta_margin = delta0.min() - gamma0
assert delta_margin > 0
a_delta_drop = delta_margin / np.trace(s0)
changed = dict(BASE, a_D=BASE["a_D"] - a_delta_drop)
assert abs(edges(s0, changed)[2].min() - gamma0) < 1e-10

# The same potential difference from hydrostatic pressure
bulk = (c11 + 2 * c12) / 3
pressure = 0.1
compliance = np.linalg.pinv(stiffness(BASE).reshape(9, 9))
sp = (compliance @ (-pressure * I3.ravel())).reshape(3, 3)
gp, lp, _ = edges(sp, BASE)
slope_p = (gp - lp.min() - BASE["offset"]) / pressure
assert abs(slope_p - D / bulk) < 1e-9

# Valence top from angular-momentum matrices
LC = np.zeros((3, 3, 3), complex)
for i, j, k in itertools.permutations(range(3)):
    LC[i, j, k] = -1j * np.linalg.det(I3[[i, j, k]])
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                  [[1, 0], [0, -1]]])


def valence_levels(s):
    orb = A_V * np.trace(s) * I3.astype(complex)
    for i in range(3):
        orb += -3 * B_V * s[i, i] * (LC[i] @ LC[i] - 2 * I3 / 3)
    h = np.kron(orb, np.eye(2))
    h = h + SO / 3 * sum(np.kron(LC[i], PAULI[i]) for i in range(3))
    return np.linalg.eigvalsh(h) - SO / 3


levels = valence_levels(s0)
shear = 2 * B_V * (s0[2, 2] - s0[0, 0])
rad = 0.5 * np.sqrt(SO**2 + SO * shear + 2.25 * shear**2)
mid = -SO / 6 + shear / 4
closed = np.repeat([mid - rad, SO / 3 - shear / 2, mid + rad], 2)
closed = np.sort(closed) - SO / 3 + A_V * np.trace(s0)
assert np.allclose(levels, closed, atol=1e-10)
assert levels[-1] > levels[-3] + 0.01
gap = gamma0 - levels[-1]
wavelength = sc.h * sc.c / (gap * sc.e) * 1e6
s2 = layer_strain(0.02, BASE)
g2, l2, d2 = edges(s2, BASE)
assert g2 < l2.min() and g2 < d2.min()
gap2 = g2 - valence_levels(s2)[-1]

# Sensitivity: derivatives of the numerical root
def derivative(name, step):
    up = dict(BASE, **{name: BASE[name] + step})
    down = dict(BASE, **{name: BASE[name] - step})
    return (root_threshold(up) - root_threshold(down)) / (2 * step)


dG, dL = derivative("a_G", 1e-3), derivative("a_L", 1e-3)
dO = derivative("offset", 1e-4)
dR = derivative("c12", 1e-2) * c11
assert abs(dG - e0 / D) < 1e-7 and abs(dL + e0 / D) < 1e-7
assert abs(dO - e0 / BASE["offset"]) < 1e-6
assert abs(dR - e0 / (1 - R)) < 1e-6

# Finite ranges, including all corners of the assumed parameter box
HW = dict(a_G=1.0, a_L=0.5, offset=0.01, ratio=0.01)
pot_range, full_range, margins = [], [], []
for q in itertools.product([-1, 1], repeat=4):
    p = dict(BASE, a_G=BASE["a_G"] + q[0] * HW["a_G"],
             a_L=BASE["a_L"] + q[1] * HW["a_L"])
    pot_range.append(root_threshold(p))
    p["offset"] += q[2] * HW["offset"]
    p["c12"] += q[3] * HW["ratio"] * c11
    et = root_threshold(p)
    full_range.append(et)
    g, _, d = edges(layer_strain(et, p), p)
    margins.append(d.min() - g)
assert min(margins) > 0
rng = np.random.default_rng(7)
u = rng.uniform(-1, 1, (4, 200000))
d_sample = D + HW["a_L"] * u[1] - HW["a_G"] * u[0]
samples = formula(BASE["offset"] + HW["offset"] * u[2], d_sample,
                  R + HW["ratio"] * u[3])
var_D = (HW["a_G"]**2 + HW["a_L"]**2) / 3
rel_sd = np.sqrt(var_D / D**2 + HW["offset"]**2 / 3 / BASE["offset"]**2
                 + HW["ratio"]**2 / 3 / (1 - R)**2)
assert abs(samples.std() / (e0 * rel_sd) - 1) < 0.06  # second order
assert abs(samples.mean() / e0 - 1 - var_D / D**2) < 0.002
D_two = BASE["offset"] / (0.02 * 2 * (1 - R))
assert abs(root_threshold(dict(BASE, a_G=BASE["a_L"] - D_two))
           - 0.02) < 1e-10

# Low temperature and second-order strain
cold_offset = 0.15
e_cold = root_threshold(dict(BASE, offset=cold_offset))
e_log = brentq(lambda e: D * np.log(np.linalg.det(
    I3 + layer_strain(e, BASE))) - BASE["offset"], 0, 0.05)
slope = 2 * (1 - R) * D
curvature = (BASE["offset"] - slope * (e0 + 0.001)) / (e0 + 0.001)**2
e_curved = brentq(lambda e: slope * e + curvature * e * e
                  - BASE["offset"], 0, 0.025)
assert abs(e_curved - e0 - 0.001) < 1e-9

# Boltzmann populations with fixed, unstrained masses (electron masses)
M_G, ML, MT = 0.04, 1.6, 0.08
ML_D, MT_D = 1.35, 0.29


def density(masses, valleys):
    t = KT / HARTREE
    value = 2 * valleys
    for m in masses:
        w = 12 * np.sqrt(m * t)
        value *= quad(lambda k: np.exp(-k*k / (2*m*t)), -w, w)[0]
        value /= 2 * np.pi
    return value / (BOHR_NM * 1e-7)**3


NG = density([M_G] * 3, 1)
NL = density([ML, MT, MT], 4)
ND = density([ML_D, MT_D, MT_D], 2)
assert abs(NG / NL / (M_G**1.5 / (4 * np.sqrt(ML) * MT)) - 1) < 1e-7


def gamma_fraction(e):
    g, ell, d = edges(layer_strain(e, BASE), BASE)
    others = NL * np.exp(-(ell[0] - g) / KT)
    others += ND * np.exp(-(d - g) / KT).sum()
    return NG / (NG + others)


e_half = brentq(lambda e: gamma_fraction(e) - 0.5, 0.01, 0.05)
assert e_half > e0


def two_band_mass(eg):
    k = 1e-3
    top = np.linalg.eigvalsh([[eg, k], [k, 0.0]])[-1]
    return k * k / (2 * (top - eg))


gap_start = BASE["E_L"] + BASE["offset"]
mass_factor = (two_band_mass(gap) / two_band_mass(gap_start))**1.5
assert abs(mass_factor / (gap / gap_start)**1.5 - 1) < 1e-3

# Equilibrium critical thickness: isotropic elasticity, 60-degree lines
A_GE, A_GAAS, A_INAS = 5.658, 5.653, 6.058
burgers = A_GE / np.sqrt(2) / 10
nu = R / (1 + R)


def critical_thickness(f):
    pref = burgers * (1 - nu / 4) / (8 * np.pi * f * (1 + nu) * 0.5)
    low = max(pref, burgers)
    return brentq(lambda h: h - pref * (np.log(h / burgers) + 1),
                  low, 1000 * low)


def misfit_energy(rho, h, f):
    film = 2 * (1 + nu) / (1 - nu) * h * (f - rho * burgers / 2)**2
    line = burgers**2 * (1 - nu / 4) / (4 * np.pi * (1 - nu))
    return film + 2 * rho * line * (np.log(h / burgers) + 1)


hc = critical_thickness(e0)
hc_energy = brentq(lambda h: misfit_energy(1e-4, h, e0)
                   - misfit_energy(-1e-4, h, e0), 1.5, 50)
assert abs(hc_energy / hc - 1) < 1e-6

# Hard-wall confinement, including the tilted L ellipsoid
W = I3 / MT + (1 / ML - 1 / MT) * np.outer(N111, N111)
length, kx, npt = hc / BOHR_NM, 0.02, 400
step = length / (npt + 1)
up1, dn1 = np.eye(npt, k=1), np.eye(npt, k=-1)
kin = (2 * np.eye(npt) - up1 - dn1) / step**2
mom = -1j * (up1 - dn1) / (2 * step)
hw = W[2, 2] * kin / 2 + W[0, 2] * kx * mom
hw = hw + W[0, 0] * kx**2 / 2 * np.eye(npt)
ground = np.linalg.eigvalsh(hw)[0]
expected = np.pi**2 * W[2, 2] / (2 * length**2)
expected += (W[0, 0] - W[0, 2]**2 / W[2, 2]) * kx**2 / 2
assert abs(ground / expected - 1) < 1e-3
conf = np.pi**2 / 2 * HARTREE * BOHR_NM**2
conf_G, conf_L = conf / M_G / hc**2, conf * W[2, 2] / hc**2
penalty = conf_G - conf_L
thick_ok = np.sqrt(conf * (1 / M_G - W[2, 2]) / (slope * 0.001))
for f in np.linspace(0.005, 0.04, 36):
    h = critical_thickness(f)
    net = slope * f - BASE["offset"]
    net -= conf * (1 / M_G - W[2, 2]) / h**2
    assert net < 0

template = A_GE * (1 + e0)
indium = (template - A_GAAS) / (A_INAS - A_GAAS)
assert 0 < indium < 1


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("Inputs: rough typical germanium values near 300 K")
show("L edge, unstrained", BASE["E_L"], "eV", 2)
show("Gamma-L offset", BASE["offset"], "eV", 2)
show("Delta edge, unstrained", BASE["E_D"], "eV", 2)
print(f"a_Gamma, a_L, a_Delta: {BASE['a_G']}, {BASE['a_L']},",
      f"{BASE['a_D']} eV")
print(f"Xi_u L, Xi_u Delta: {BASE['xu_L']}, {BASE['xu_D']} eV")
print(f"a_v, b, spin-orbit: {A_V}, {B_V}, {SO} eV")
print(f"C11, C12, C44: {c11}, {c12}, {BASE['c44']} GPa")
print(f"Masses Gamma; L long., trans.: {M_G}; {ML}, {MT} m_e")
print(f"Masses Delta long., trans.: {ML_D}, {MT_D} m_e")
print(f"Half-widths a_Gamma, a_L, offset: {HW['a_G']},",
      f"{HW['a_L']}, {HW['offset']} eV; ratio: {HW['ratio']}")
show("C12/C11", R, "", 4)
show("Potential difference D", D, "eV", 2)
show("Threshold in-plane strain", 100 * e0, "%")
show("Threshold normal strain", 100 * s0[2, 2], "%")
show("Threshold volume strain", 100 * np.trace(s0), "%")
show("In-plane stress at threshold", stress[0, 0], "GPa", 2)
show("Common Gamma and L edge at threshold", gamma0, "eV")
show("Valence top at threshold", levels[-1], "eV")
show("Direct gap at threshold", gap, "eV")
show("Gap wavelength at threshold", wavelength, "um", 2)
show("Gamma below L at 2% strain", l2.min() - g2, "eV")
show("Direct gap at 2% strain", gap2, "eV")
show("Delta margin at threshold", delta_margin, "eV")
show("Drop in a_Delta that removes margin", a_delta_drop, "eV", 2)
show("Smallest Delta margin at box corners", min(margins), "eV")
show("(111) layer: Gamma above lowest L", g111 - l111.min(), "eV")
show("Pressure slope of Gamma-L offset", 1000 * slope_p, "meV/GPa", 1)
show("Threshold change per eV of a_Gamma", 100 * dG, "% strain/eV")
show("Threshold change per eV of a_L", 100 * dL, "% strain/eV")
show("Threshold change per 0.01 eV offset", dO, "% strain")
show("Threshold change per 0.01 in C12/C11", dR, "% strain")
print(f"Threshold range, potentials only: {100*min(pot_range):.2f}",
      f"to {100*max(pot_range):.2f} %")
print(f"Threshold range, all inputs: {100*min(full_range):.2f}",
      f"to {100*max(full_range):.2f} %")
show("Sampled mean threshold", 100 * samples.mean(), "%")
show("Sampled standard deviation", 100 * samples.std(), "% strain")
show("Linear standard deviation", 100 * e0 * rel_sd, "% strain")
show("Share of samples direct by 2%", 100 * np.mean(samples < .02), "%", 1)
show("D for threshold at exactly 2%", D_two, "eV", 2)
show("Rough low-temperature offset", cold_offset, "eV", 2)
show("Low-temperature threshold", 100 * e_cold, "%")
show("Threshold with logarithmic volume", 100 * e_log, "%")
show("Quadratic term for +0.1% strain shift", curvature, "eV", 1)
show("Gamma electron share at threshold", 100*gamma_fraction(e0), "%", 2)
show("Gamma electron share at 2% strain", 100*gamma_fraction(.02), "%", 2)
show("Strain for Gamma half share, fixed masses", 100 * e_half, "%", 2)
print(f"L effective density of states: {NL:.2e} cm^-3")
show("Gamma density factor, two-band model", mass_factor, "", 2)
show("Equilibrium critical thickness", hc, "nm", 2)
show("Hard-wall shift of Gamma there", conf_G, "eV")
show("Hard-wall shift of L there", conf_L, "eV")
show("Gamma-L confinement penalty there", penalty, "eV")
show("Thickness for 0.1% strain penalty, fixed masses", thick_ok, "nm", 1)
print(f"Lattice Ge, GaAs, InAs: {A_GE}, {A_GAAS}, {A_INAS} angstrom")
show("Template lattice constant", template, "angstrom")
show("Template indium fraction", indium, "", 3)
print("success")
```

It prints:

```
Inputs: rough typical germanium values near 300 K
L edge, unstrained: 0.66 eV
Gamma-L offset: 0.14 eV
Delta edge, unstrained: 0.85 eV
a_Gamma, a_L, a_Delta: -8.2, -1.5, 2.5 eV
Xi_u L, Xi_u Delta: 16.0, 9.5 eV
a_v, b, spin-orbit: 1.2, -2.9, 0.29 eV
C11, C12, C44: 129.0, 48.0, 67.0 GPa
Masses Gamma; L long., trans.: 0.04; 1.6, 0.08 m_e
Masses Delta long., trans.: 1.35, 0.29 m_e
Half-widths a_Gamma, a_L, offset: 1.0, 0.5, 0.01 eV; ratio: 0.01
C12/C11: 0.3721
Potential difference D: 6.70 eV
Threshold in-plane strain: 1.664 %
Threshold normal strain: -1.238 %
Threshold volume strain: 2.090 %
In-plane stress at threshold: 2.35 GPa
Common Gamma and L edge at threshold: 0.629 eV
Valence top at threshold: 0.144 eV
Direct gap at threshold: 0.485 eV
Gap wavelength at threshold: 2.56 um
Gamma below L at 2% strain: 0.028 eV
Direct gap at 2% strain: 0.416 eV
Delta margin at threshold: 0.090 eV
Drop in a_Delta that removes margin: 4.30 eV
Smallest Delta margin at box corners: 0.056 eV
(111) layer: Gamma above lowest L: 0.201 eV
Pressure slope of Gamma-L offset: 89.3 meV/GPa
Threshold change per eV of a_Gamma: 0.248 % strain/eV
Threshold change per eV of a_L: -0.248 % strain/eV
Threshold change per 0.01 eV offset: 0.119 % strain
Threshold change per 0.01 in C12/C11: 0.026 % strain
Threshold range, potentials only: 1.36 to 2.14 %
Threshold range, all inputs: 1.24 to 2.33 %
Sampled mean threshold: 1.680 %
Sampled standard deviation: 0.179 % strain
Linear standard deviation: 0.175 % strain
Share of samples direct by 2%: 95.2 %
D for threshold at exactly 2%: 5.57 eV
Rough low-temperature offset: 0.15 eV
Low-temperature threshold: 1.783 %
Threshold with logarithmic volume: 1.693 %
Quadratic term for +0.1% strain shift: -27.0 eV
Gamma electron share at threshold: 1.84 %
Gamma electron share at 2% strain: 5.03 %
Strain for Gamma half share, fixed masses: 3.18 %
L effective density of states: 1.02e+19 cm^-3
Gamma density factor, two-band model: 0.47
Equilibrium critical thickness: 4.93 nm
Hard-wall shift of Gamma there: 0.387 eV
Hard-wall shift of L there: 0.132 eV
Gamma-L confinement penalty there: 0.255 eV
Thickness for 0.1% strain penalty, fixed masses: 27.1 nm
Lattice Ge, GaAs, InAs: 5.658, 5.653, 6.058 angstrom
Template lattice constant: 5.752 angstrom
Template indium fraction: 0.245
success
```
